**Capillary drive and stopping of water in a widening pore**

The program tests the driving pressure $2\gamma\cos(\theta+\alpha)/r$, where $\gamma$ is the surface tension, $\theta$ the contact angle measured through the water, $\alpha$ the cone half-angle (positive for widening) and $r$ the contact-line radius. It minimises the energy of a free-form axisymmetric meniscus at fixed volume for four widening cones and one narrowing cone, and asserts that the wall angle and the pressure agree with the formula. The largest deviations are $1.8\times10^{-4}$ degrees and $5.2\times10^{-6}\,\gamma/r_0$, where $r_0$ is the throat radius. Further assertions cover the line-tension shift, the stop in a rounded flare, the barrier to the cone mouth, the peak pressure during slow injection past an edge, and the stop under suction from unsaturated vapour. For $\theta=70^\circ$, $\alpha=35^\circ$ and $r_0=1$ nm, the output shows a drive of 49.3 MPa in the straight throat and −37.3 MPa at the start of the cone. The injection calculation gives the same breakthrough pressure as the formula, 37.3 MPa. Breakthrough here means the mechanical limit at a sharp edge, where the barrier vanishes. In a pore this small, thermal motion can carry the water across well below that pressure: at 25 MPa the barrier for a round, centred meniscus is only about 4.5 $kT$. At zero applied pressure it is 1.71 eV, or about 67 $kT$, which is an upper bound, since a meniscus that tilts on its way can cross at a lower energy.

## Verification by program

```python
# Result under test: water advancing from the narrow side of a conical pore is
# driven by the capillary pressure 2*gamma*cos(theta+alpha)/r, so that water with
# theta < 90 deg stops at the start of a widening with theta+alpha > 90 deg.
# gamma: surface tension; theta: contact angle through the water; alpha: cone
# half-angle (positive = widening ahead); r: contact-line radius; phi: angle
# between meniscus and pore axis (90 deg = flat, above 90 deg = bulging forward).
# Tests use reduced units: throat radius r0 = 1 and gamma = 1.
import numpy as np
from numpy.polynomial import legendre
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

pi = np.pi


def cosd(angle):
    return np.cos(np.radians(angle))


def sind(angle):
    return np.sin(np.radians(angle))


def tand(angle):
    return np.tan(np.radians(angle))


# Example inputs (rough typical values, SI units unless the name says otherwise)
gamma = 0.072
theta = 70.0
alpha = 35.0
r0 = 1.0e-9
r1 = 2.0e-9
temperature = 298.15
molar_volume = 18.07e-6
gentle_alpha = 10.0
humidity = 0.90
flare_radius = 2.0e-9
line_tension = 1.0e-11
tolman_length = 1.0e-10
viscosity = 0.89e-3
density = 997.0
filled_length = 50e-9
young_modulus = 5e9
tension_slope = -0.16e-3
warm_temperature = 333.15

# ---- Free-form meniscus: height = r*u(t), t = radius/r, u(1) = 0 ----
nodes, weights = legendre.leggauss(24)
t = 0.5 * (nodes + 1)
w = 0.5 * weights
s = t**2
n_basis = 5
basis, basis_slope = [], []
for k in range(n_basis):
    c = np.zeros(k + 1)
    c[k] = 1.0
    p = legendre.legval(2 * s - 1, c)
    dp = legendre.legval(2 * s - 1, legendre.legder(c)) if k else 0 * s
    basis.append((1 - s) * p)
    basis_slope.append(2 * t * (-p + 2 * (1 - s) * dp))
basis = np.array(basis)
basis_slope = np.array(basis_slope)


def settled_meniscus(th, al, volume, tau=0.0):
    """Minimise surface energy at fixed volume; neither a spherical shape
    nor any meeting angle is imposed. Returns energy, r and phi."""
    cone = pi / (3 * tand(al))

    def radius(a):
        bulge = 2 * pi * np.sum(w * t * (a @ basis))
        return np.cbrt((volume + cone) / (cone + bulge))

    def energy(a):
        r = radius(a)
        slope = a @ basis_slope
        area = 2 * pi * r**2 * np.sum(w * t * np.sqrt(1 + slope**2))
        wall = pi * (r**2 - 1) / sind(al)
        return area - cosd(th) * wall + 2 * pi * tau * r

    best = minimize(energy, np.zeros(n_basis), jac='3-point',
                    method='BFGS', options={'gtol': 1e-8})
    phi = 90 + np.degrees(np.arctan(2 * np.sum(best.x)))
    return best.fun, radius(best.x), phi


worst_angle = 0.0
worst_pressure = 0.0
cases = [(70, 35, 1.5), (70, 10, 1.5), (40, 60, 1.5),
         (80, 20, 1.5), (75, -20, 0.8)]
for th, al, r_flat in cases:
    volume = pi * (r_flat**3 - 1) / (3 * tand(al))
    step = 0.01
    _, r, phi = settled_meniscus(th, al, volume)
    f_plus = settled_meniscus(th, al, volume + step)[0]
    f_minus = settled_meniscus(th, al, volume - step)[0]
    drive = -(f_plus - f_minus) / (2 * step)
    worst_angle = max(worst_angle, abs(phi - th - al))
    worst_pressure = max(worst_pressure, abs(drive - 2 * cosd(th + al) / r))
assert worst_angle < 0.05      # degrees; limited by the five shape functions
assert worst_pressure < 5e-4   # finite-difference and basis error

# ---- Line tension changes the effective contact angle on a cone ----
tau = line_tension / (gamma * r0)
volume = pi * (1.5**3 - 1) / (3 * tand(alpha))
_, r, phi = settled_meniscus(theta, alpha, volume, tau)
theta_shifted = np.degrees(np.arccos(cosd(theta) - tau * sind(alpha) / r))
assert abs(phi - theta_shifted - alpha) < 0.05


# ---- Flat meniscus at zero applied pressure: smooth flare and barrier ----
def flat_energy(x, radius_of, slope_of):
    wall = quad(lambda y: 2 * pi * radius_of(y)
                * np.sqrt(1 + slope_of(y)**2), 0, x)[0]
    return pi * radius_of(x)**2 - cosd(theta) * wall


lip = flare_radius / r0


def flare_r(x):
    return 1 + lip - np.sqrt(lip**2 - x**2)


def flare_slope(x):
    return x / np.sqrt(lip**2 - x**2)


flare_stop = minimize_scalar(
    lambda x: flat_energy(x, flare_r, flare_slope),
    bounds=(0.0, 0.95 * lip), method='bounded', options={'xatol': 1e-9}).x
flare_angle = np.degrees(np.arctan(flare_slope(flare_stop)))
assert abs(flare_angle - (90 - theta)) < 0.01

ratio = r1 / r0
cone_length = (ratio - 1) / tand(alpha)


def cone_r(x):
    return 1 + x * tand(alpha)


def cone_slope(x):
    return tand(alpha)


barrier_numeric = (flat_energy(cone_length, cone_r, cone_slope)
                   - flat_energy(0.0, cone_r, cone_slope))
barrier_reduced = pi * (ratio**2 - 1) * (1 - cosd(theta) / sind(alpha))
assert abs(barrier_numeric - barrier_reduced) < 1e-8


# ---- Slow injection past a sharp edge: peak pressure is the breakthrough ----
# Breakthrough means the mechanical limit, where the barrier vanishes; thermal
# motion can carry the water across at lower pressure.
def injected_energy(volume):
    cone = pi / (3 * tand(alpha))
    r_max = np.cbrt(1 + volume / cone)

    def energy(r):
        rest = max(0.0, volume - cone * (r**3 - 1))
        h = brentq(lambda y: pi * y * (3 * r**2 + y**2) / 6 - rest, 0, 10)
        return (pi * (r**2 + h**2)
                - cosd(theta) * pi * (r**2 - 1) / sind(alpha))

    return minimize_scalar(energy, bounds=(1.0, r_max), method='bounded',
                           options={'xatol': 1e-9}).fun


volumes = np.linspace(0.02, 0.60, 291)
energies = np.array([injected_energy(v) for v in volumes])
pressures = np.diff(energies) / np.diff(volumes)
peak_reduced = pressures.max()
formula_peak = -2 * cosd(theta + alpha)
assert abs(peak_reduced / formula_peak - 1) < 0.01  # finite volume step
assert pressures[-1] < 0.95 * peak_reduced          # easier beyond the edge

# ---- Stop inside a gentle cone under suction from unsaturated vapour ----
RT = const.R * temperature
suction = RT / molar_volume * np.log(1 / humidity)
suction_reduced = suction * r0 / gamma


def suction_energy(variables):
    r, h = variables
    area = pi * (r**2 + h**2)
    wall = pi * (r**2 - 1) / sind(gentle_alpha)
    volume = (pi * (r**3 - 1) / (3 * tand(gentle_alpha))
              + pi * h * (3 * r**2 + h**2) / 6)
    return area - cosd(theta) * wall + suction_reduced * volume


stop = minimize(suction_energy, [1.4, 0.0], method='Nelder-Mead',
                options={'xatol': 1e-8, 'fatol': 1e-12, 'maxiter': 2000})
humid_stop = 2 * gamma * cosd(theta + gentle_alpha) / suction
assert abs(stop.x[0] * r0 / humid_stop - 1) < 1e-4

# ---- Worked example ----
throat_drive = 2 * gamma * cosd(theta) / r0
cone_drive = 2 * gamma * cosd(theta + alpha) / r0
reverse_drive = 2 * gamma * cosd(theta - alpha) / r0
breakthrough = -cone_drive
barrier = gamma * r0**2 * barrier_reduced
kT = const.k * temperature
payback = barrier / (2 * pi * r1 * gamma * cosd(theta))
throat_rh = np.exp(-throat_drive * molar_volume / RT)
cavity_rh = np.exp(-2 * gamma * cosd(theta) / r1 * molar_volume / RT)
edge_saturation = np.exp(breakthrough * molar_volume / RT)
angle_plus = np.degrees(np.arccos(cosd(theta) - tau * sind(alpha)))
angle_minus = np.degrees(np.arccos(cosd(theta) + tau * sind(alpha)))
curvature_radius = r0 / abs(cosd(theta + alpha))
tolman_change = 2 * tolman_length / curvature_radius
warm_gamma = gamma + tension_slope * (warm_temperature - temperature)
speed = r0**2 * throat_drive / (8 * viscosity * filled_length)
molecule_size = (molar_volume / const.N_A)**(1 / 3)
assert angle_minus + alpha > 90   # edge still opposes entry for either sign of line tension
assert barrier > 20 * kT          # round, centred path at zero applied pressure only
assert breakthrough > 10 * const.atm

MPa = 1e6
nm = 1e-9
print(f"surface tension: {gamma*1e3:.1f} mN/m")
print(f"contact angle theta: {theta:.1f} deg")
print(f"cone half-angle alpha: {alpha:.1f} deg")
print(f"theta+alpha: {theta+alpha:.1f} deg")
print(f"throat radius, cavity radius: {r0/nm:.2f}, {r1/nm:.2f} nm")
print(f"temperature: {temperature:.2f} K")
print(f"molar volume of water: {molar_volume*1e6:.2f} cm3/mol")
print(f"cos(theta), cos(theta+alpha): {cosd(theta):.4f}, "
      f"{cosd(theta+alpha):.4f}")
print(f"drive in straight throat: {throat_drive/MPa:.1f} MPa")
print(f"drive at start of cone: {cone_drive/MPa:.1f} MPa")
print(f"drive at cone mouth: {cone_drive*r0/r1/MPa:.1f} MPa")
print(f"drive at r0 if entered from wide end: {reverse_drive/MPa:.1f} MPa")
print(f"breakthrough pressure, formula: {breakthrough/MPa:.1f} MPa")
print(f"breakthrough pressure, injection: "
      f"{peak_reduced*gamma/r0/MPa:.1f} MPa")
print(f"breakthrough pressure: {breakthrough/const.atm:.0f} atm")
print(f"critical half-angle 90-theta: {90-theta:.1f} deg")
print(f"flare lip radius: {flare_radius/nm:.2f} nm")
print(f"flare stop, wall angle from energy: {flare_angle:.2f} deg")
print(f"flare stop, depth: {flare_stop*r0/nm:.3f} nm")
print(f"flare stop, pore radius: {flare_r(flare_stop)*r0/nm:.3f} nm")
print(f"cone length: {cone_length*r0/nm:.2f} nm")
print(f"barrier to cone mouth: {barrier/const.e:.2f} eV")
print(f"barrier / kT: {barrier/kT:.0f}")
print(f"cavity length repaying barrier: {payback/nm:.2f} nm")
print(f"gentle cone half-angle: {gentle_alpha:.1f} deg")
print(f"relative humidity for gentle cone: {humidity*100:.0f} %")
print(f"suction at that humidity: {suction/MPa:.2f} MPa")
print(f"gentle-cone stop radius, formula: {humid_stop/nm:.3f} nm")
print(f"gentle-cone stop radius, energy: {stop.x[0]*r0/nm:.3f} nm")
print(f"equilibrium humidity, throat meniscus: {throat_rh*100:.0f} %")
print(f"equilibrium humidity, cavity meniscus: {cavity_rh*100:.0f} %")
print(f"vapour saturation ratio at which edge barrier vanishes: {edge_saturation:.2f}")
print(f"assumed line tension magnitude: {line_tension*1e12:.0f} pN")
print(f"theta+alpha with +/- line tension: {angle_plus+alpha:.1f}, "
      f"{angle_minus+alpha:.1f} deg")
print(f"assumed Tolman length magnitude: {tolman_length/nm:.2f} nm")
print(f"meniscus curvature radius at breakthrough: "
      f"{curvature_radius/nm:.2f} nm")
print(f"surface-tension change from curvature: {tolman_change*100:.0f} %")
print(f"surface tension at {warm_temperature:.2f} K: "
      f"{warm_gamma*1e3:.1f} mN/m")
print(f"breakthrough at that temperature, same theta: "
      f"{breakthrough*warm_gamma/gamma/MPa:.1f} MPa")
print(f"viscosity: {viscosity*1e3:.2f} mPa s")
print(f"filled throat length: {filled_length/nm:.0f} nm")
print(f"viscous filling speed: {speed:.3f} m/s")
print(f"inertial pressure: {0.5*density*speed**2:.1f} Pa")
print(f"gravity pressure over 2*r1: {density*const.g*2*r1:.1e} Pa")
print(f"assumed film Young modulus: {young_modulus/1e9:.1f} GPa")
print(f"wall strain scale, throat drive/modulus: "
      f"{throat_drive/young_modulus*100:.1f} %")
print(f"water molecule spacing: {molecule_size/nm:.2f} nm")
print(f"molecules across throat: {2*r0/molecule_size:.1f}")
print(f"free-form test, largest angle error: {worst_angle:.1e} deg")
print(f"free-form test, largest pressure error: "
      f"{worst_pressure:.1e} gamma/r0")
print("all assertions hold")
```

Printed output:

```
surface tension: 72.0 mN/m
contact angle theta: 70.0 deg
cone half-angle alpha: 35.0 deg
theta+alpha: 105.0 deg
throat radius, cavity radius: 1.00, 2.00 nm
temperature: 298.15 K
molar volume of water: 18.07 cm3/mol
cos(theta), cos(theta+alpha): 0.3420, -0.2588
drive in straight throat: 49.3 MPa
drive at start of cone: -37.3 MPa
drive at cone mouth: -18.6 MPa
drive at r0 if entered from wide end: 118.0 MPa
breakthrough pressure, formula: 37.3 MPa
breakthrough pressure, injection: 37.3 MPa
breakthrough pressure: 368 atm
critical half-angle 90-theta: 20.0 deg
flare lip radius: 2.00 nm
flare stop, wall angle from energy: 20.00 deg
flare stop, depth: 0.684 nm
flare stop, pore radius: 1.121 nm
cone length: 1.43 nm
barrier to cone mouth: 1.71 eV
barrier / kT: 67
cavity length repaying barrier: 0.89 nm
gentle cone half-angle: 10.0 deg
relative humidity for gentle cone: 90 %
suction at that humidity: 14.45 MPa
gentle-cone stop radius, formula: 1.730 nm
gentle-cone stop radius, energy: 1.730 nm
equilibrium humidity, throat meniscus: 70 %
equilibrium humidity, cavity meniscus: 84 %
vapour saturation ratio at which edge barrier vanishes: 1.31
assumed line tension magnitude: 10 pN
theta+alpha with +/- line tension: 109.8, 100.1 deg
assumed Tolman length magnitude: 0.10 nm
meniscus curvature radius at breakthrough: 3.86 nm
surface-tension change from curvature: 5 %
surface tension at 333.15 K: 66.4 mN/m
breakthrough at that temperature, same theta: 34.4 MPa
viscosity: 0.89 mPa s
filled throat length: 50 nm
viscous filling speed: 0.138 m/s
inertial pressure: 9.5 Pa
gravity pressure over 2*r1: 3.9e-05 Pa
assumed film Young modulus: 5.0 GPa
wall strain scale, throat drive/modulus: 1.0 %
water molecule spacing: 0.31 nm
molecules across throat: 6.4
free-form test, largest angle error: 1.8e-04 deg
free-form test, largest pressure error: 5.2e-06 gamma/r0
all assertions hold
```
